# Eliminating a Voltage Probe: From Coherent to Series-Resistor Transport

Q: I attach a third lead to a conductor and connect it to an ideal voltmeter. It draws no current. Why should the conductance between terminals 1 and 2 change at all?

A: Because the condition concerns the net current, not the individual electrons. Electrons enter the probe's reservoir and others leave it at the same average rate. Those that leave have no phase relation to those that entered, and they need not continue in the same direction. Even with zero net current, the probe can therefore alter both interference and direction of motion.

Q: Then I want an equation for the currents before any probe is eliminated. What are you assuming?

A: Scattering inside the conductor is coherent and conserves particles. The temperature is zero, spin is degenerate, and the bias is small enough for the transmission probabilities to be constant over the energy window.

Let \(T_{ij}\) be the probability for transmission from terminal \(j\) to terminal \(i\), summed over the channels of both. It can exceed one when there are several channels. The diagonal element \(T_{ii}\) is the summed reflection, and \(N_i\) is the number of channels in lead \(i\), per spin.

One filled channel carries particles at the rate \(dE/h\) per spin in the energy interval \(dE\). Let \(f_i\) be the occupation of reservoir \(i\). The net particle rate from terminal \(i\) into the conductor is what it emits minus what arrives there:
\[
J_i=\frac{2}{h}\int dE\,\Big[N_i f_i-\sum_j T_{ij}f_j\Big].
\]
Unitarity of the scattering matrix makes each row and each column of its squared moduli sum to one. Summed over the channels of a lead, this gives
\[
\sum_j T_{ij}=N_i=\sum_j T_{ji}.
\]
The first equality makes \(J_i\) vanish when all occupations are equal, so the occupations may be measured from a common equilibrium one. At zero temperature the integral of the difference is the shift of the chemical potential. Electrons have charge \(-e\), so this shift is \(-eV_j\). Multiplying the particle rate by \(-e\) gives a second minus sign, and the two cancel:
\[
I_i=G_0\Big[N_iV_i-\sum_jT_{ij}V_j\Big],\qquad G_0=\frac{2e^2}{h}.
\]
Here \(I_i\) is positive when conventional current flows from terminal \(i\) into the conductor. Replacing \(N_i\) by \(\sum_jT_{ij}\) gives
\[
I_i=G_0\sum_{j\ne i}T_{ij}(V_i-V_j).
\]
The term \(j=i\) has dropped out because its voltage difference is zero.

Q: Now remove terminal 3. What voltage does it choose?

A: Setting \(I_3=0\) gives
\[
T_{31}(V_3-V_1)+T_{32}(V_3-V_2)=0.
\]
Collecting the terms in \(V_3\), and assuming \(T_{31}+T_{32}>0\), we find
\[
V_3=\frac{T_{31}V_1+T_{32}V_2}{T_{31}+T_{32}}.
\]
The probe voltage is a weighted mean of the other two. Subtracting \(V_2\) cancels the term in \(T_{32}\):
\[
V_3-V_2=\frac{T_{31}}{T_{31}+T_{32}}(V_1-V_2).
\]
The current leaving the conductor at terminal 2 is
\[
-I_2=G_0\big[T_{21}(V_1-V_2)+T_{23}(V_3-V_2)\big],
\]
where the minus sign has reversed both voltage differences. Inserting \(V_3-V_2\) gives \(-I_2=G_0T_{\rm eff}(V_1-V_2)\), with
\[
T_{\rm eff}=T_{21}+\frac{T_{23}T_{31}}{T_{31}+T_{32}}.
\]
The column sums make the total current vanish. With \(I_3=0\), this means \(I_1=-I_2\), so the same \(T_{\rm eff}\) describes the current entering at terminal 1.

Q: The second term looks like a probability for going through the probe. But its denominator contains arrivals at the probe, not departures from it.

A: The two are equal. The row and column sums for lead 3 both equal \(N_3\), and both contain \(T_{33}\), so
\[
T_{31}+T_{32}=N_3-T_{33}=T_{13}+T_{23}.
\]
The second term is therefore
\[
T_{31}\,\frac{T_{23}}{T_{13}+T_{23}}.
\]
An electron from terminal 1 reaches the probe with weight \(T_{31}\). Of the emission that ends in terminal 1 or 2, the fraction \(T_{23}/(T_{13}+T_{23})\) ends in terminal 2. This reading applies to the mean current.

Q: In a magnetic field \(T_{21}\) and \(T_{12}\) can differ. If I exchange the labels 1 and 2, do I get another conductance?

A: No. Equating the row and column sums for terminals 1 and 2 gives
\[
T_{12}+T_{13}=T_{21}+T_{31},\qquad
T_{21}+T_{23}=T_{12}+T_{32}.
\]
With \(d=T_{21}-T_{12}\), these become \(T_{13}=T_{31}+d\) and \(T_{23}=T_{32}-d\). Hence
\[
\begin{aligned}
T_{23}T_{31}-T_{13}T_{32}
&=(T_{32}-d)T_{31}-(T_{31}+d)T_{32}\\
&=-d\,(T_{31}+T_{32}).
\end{aligned}
\]
After division by \(T_{31}+T_{32}\), the probe terms differ by \(-d\), while the direct terms differ by \(+d\). The sum is unchanged. The numerical check tests this on random multichannel scattering matrices without time-reversal symmetry.

Q: You have one formula. Where are the coherent conductor and the two resistors in series?

A: The coherent limit is a decoupled probe. Since \(T_{31}/(T_{31}+T_{32})\le1\), the second term is at most \(T_{23}\), which vanishes with the coupling. What remains is \(T_{21}\), with all its interference.

For the series limit, suppose that no electron passes directly in either direction, so \(T_{21}=T_{12}=0\). Then \(d=0\), and therefore \(T_{13}=T_{31}\) and \(T_{23}=T_{32}\). The formula becomes
\[
T_{\rm eff}=\frac{T_{31}T_{32}}{T_{31}+T_{32}},\qquad
\frac1{T_{\rm eff}}=\frac1{T_{31}}+\frac1{T_{32}}.
\]
Dividing by \(G_0\) gives the sum of two resistances, one from terminal 1 to the probe and one from the probe to terminal 2.

Q: Surely \(T_{21}=0\) is enough. If nothing goes directly from 1 to 2, everything passes through the probe.

A: It is not enough. Take a chiral conductor in which one channel runs from 1 to 3, from 3 to 2, and from 2 to 1. Then \(T_{31}=T_{23}=T_{12}=1\), and the other transmissions vanish. Although \(T_{21}=0\), the formula gives
\[
T_{\rm eff}=0+\frac{1\cdot1}{1+0}=1.
\]
Adding \(1/T_{31}\) and \(1/T_{23}\) would give \(1/2\) for the transmission. The probe receives electrons from terminal 1 alone, so \(V_3=V_1\), and no voltage drops between them. Series addition needs both direct paths closed.

Q: Those are two separate limits. Show me a conductor in which one parameter connects them.

A: Put two barriers in a single-channel wire, with transmission probabilities \(T_1\) and \(T_2\), both greater than zero, and reflection probabilities \(R_k=1-T_k\). Between them, each passing wave enters the probe with probability \(\varepsilon\) and continues with probability \(q=1-\varepsilon\). The coupler itself reflects nothing. Right-moving and left-moving waves enter two different probe channels, which share one reservoir.

Choose the barrier amplitudes \(\sqrt{R_k}\) for reflection and \(i\sqrt{T_k}\) for transmission. A round trip between the barriers crosses the coupler twice. Each crossing contributes \(\sqrt q\), so the round-trip factor is \(q\rho e^{i\phi}\), where \(\rho=\sqrt{R_1R_2}\) and \(\phi\) is the phase collected.

For a unit wave from terminal 1, let \(x\) be the right-moving amplitude just after barrier 1. It consists of the transmitted wave and the wave that has made a round trip:
\[
x=i\sqrt{T_1}+q\rho e^{i\phi}x,\qquad
x=\frac{i\sqrt{T_1}}{1-q\rho e^{i\phi}}.
\]
Therefore \(|x|^2=T_1/D\), with
\[
D=|1-q\rho e^{i\phi}|^2=1+q^2\rho^2-2q\rho\cos\phi.
\]
To reach terminal 2 the wave must survive the coupler and cross barrier 2:
\[
T_{21}=\frac{qT_1T_2}{D}.
\]
The probe absorbs \(\varepsilon|x|^2\) from the right-moving wave. A fraction \(qR_2\) survives and is reflected, and the probe absorbs a fraction \(\varepsilon\) of that too. Different channels receive the two contributions, so their probabilities add:
\[
T_{31}=\frac{\varepsilon T_1(1+qR_2)}{D},\qquad
T_{32}=\frac{\varepsilon T_2(1+qR_1)}{D}.
\]
The second expression follows by exchanging the barriers. The same exchange gives \(T_{12}=T_{21}\), so \(d=0\), \(T_{13}=T_{31}\) and \(T_{23}=T_{32}\).

Q: Insert them. I would like to see whether the phase really disappears.

A: Write \(A=1+qR_2\) and \(B=1+qR_1\). Then
\[
T_{\rm eff}=\frac{T_1T_2}{D}
\left[q+\frac{(1-q)AB}{M}\right],\qquad M=T_1A+T_2B.
\]
Let \(s=R_1+R_2\) and \(p=R_1R_2=\rho^2\). Expanding the products gives
\[
\begin{aligned}
M&=(1-R_1)(1+qR_2)+(1-R_2)(1+qR_1)\\
&=2-(1-q)s-2qp,\\
AB&=1+qs+q^2p.
\end{aligned}
\]
Over the common denominator \(M\), the numerator of the bracket is
\[
\begin{aligned}
qM+(1-q)AB
&=2q-q(1-q)s-2q^2p\\
&\quad+(1-q)+q(1-q)s+(1-q)q^2p\\
&=(1+q)-q^2p(1+q)\\
&=(1+q)(1-q^2p).
\end{aligned}
\]
The terms in \(s\) have cancelled. Thus
\[
T_{\rm eff}=\frac{1-q^2\rho^2}{D}\,T_{\rm av},\qquad
T_{\rm av}=\frac{(1+q)T_1T_2}{M}.
\]
To simplify \(T_{\rm av}\), use \(1-p=T_1+T_2-T_1T_2\) and \(T_1T_2=1-s+p\). Direct expansion confirms that
\[
(1+q)(1-p)+(1-q)T_1T_2
=2-(1-q)s-2qp=M.
\]
Dividing \(M\) by \((1+q)T_1T_2\) yields
\[
\frac1{T_{\rm av}}
=\frac1{T_1}+\frac1{T_2}-1+\frac{\varepsilon}{2-\varepsilon},
\]
because \((1-q)/(1+q)=\varepsilon/(2-\varepsilon)\).

All dependence on \(\phi\) is in the prefactor. At \(\varepsilon=0\) the result is the coherent transmission \(T_1T_2/(1+\rho^2-2\rho\cos\phi)\). At \(\varepsilon=1\), \(q=0\), so the prefactor is one and
\[
T_{\rm ser}=\frac{T_1T_2}{T_1+T_2},\qquad
\frac1{T_{\rm ser}}=\frac1{T_1}+\frac1{T_2}.
\]
The phase has disappeared completely at this end.

Q: You named the other factor \(T_{\rm av}\). Is it an average of anything?

A: It is the average of \(T_{\rm eff}\) over \(\phi\). Put \(z=q\rho e^{i\phi}\), for which \(|z|<1\). The prefactor is
\[
\frac{1-|z|^2}{|1-z|^2}
=\operatorname{Re}\frac{1+z}{1-z}
=1+2\sum_{n=1}^{\infty}(q\rho)^n\cos n\phi.
\]
Each cosine averages to zero, leaving one. Relative to the mean \(T_{\rm av}\), the probe suppresses the \(n\)th harmonic by \(q^n\), the amplitude factor for \(n\) round trips that escape absorption.

The extra term in \(1/T_{\rm av}\) also has a direct meaning. With no net current, the probe returns to the wire as many electrons as it absorbs, and because its two channels share one reservoir it sends half of them each way. Ignoring phase, a wave at the coupler continues forward with probability \(1-\varepsilon+\varepsilon/2=1-\varepsilon/2\) and is turned back with probability \(\varepsilon/2\). The ratio of the backward to the forward probability is \(\varepsilon/(2-\varepsilon)\), the added resistance in units of \(1/G_0\).

Q: Give me a case with numbers, including the voltage on the probe.

A: Take \(T_1=0.4\), \(T_2=0.6\), \(\varepsilon=0.3\) and \(\phi=0\), with \(V_1=1\) mV and \(V_2=0\). Then \(q=0.7\) and \(\rho=0.4899\), and at this phase \(D=(1-q\rho)^2\). The probabilities are
\[
\begin{aligned}
T_{21}&=\frac{0.7\times0.4\times0.6}{(1-0.7\times0.4899)^2}=0.389,\\
T_{31}&=\frac{0.3\times0.4\,(1+0.7\times0.4)}{(1-0.7\times0.4899)^2}=0.356,\\
T_{32}&=\frac{0.3\times0.6\,(1+0.7\times0.6)}{(1-0.7\times0.4899)^2}=0.592.
\end{aligned}
\]
The probe settles at
\[
V_3=\frac{0.3558}{0.3558+0.5920}\times1\ {\rm mV}=0.375\ {\rm mV}.
\]
This is closer to \(V_2\), because the probe is better connected to terminal 2. Its contribution to transmission is \(0.592\times0.375=0.222\), so
\[
T_{\rm eff}=0.389+0.222=0.611.
\]
With \(G_0=77.48\) microsiemens, the conductance is 47.4 microsiemens. The current is 47.4 nA into the conductor at terminal 1 and the same amount out at terminal 2. This assumes that \(\phi\) hardly changes over 1 meV. For barriers a distance \(L\) apart and electron velocity \(v\), the change is \(2L\,eV_1/(\hbar v)\). In GaAs, with effective mass \(0.067\,m_e\) and a kinetic energy of 10 meV, it is 0.27 rad for \(L=20\) nm but 1.3 rad for \(L=100\) nm. In the longer cavity a window centred on the resonance averages \(T_{\rm eff}\) down to about 0.55, and a much smaller bias is needed for the linear value.

Q: That is one point. If the probe interpolates, I expect every curve to move steadily from its coherent value to the series value.

A: That expectation fails. For the same barriers, \(T_{\rm eff}\) is:

| \(\varepsilon\) | \(\phi=0\) | \(\phi=\pi/2\) | \(\phi=\pi\) | average |
|---|---|---|---|---|
| 0 | 0.922 | 0.194 | 0.108 | 0.316 |
| 0.1 | 0.801 | 0.210 | 0.121 | 0.311 |
| 0.3 | 0.611 | 0.236 | 0.146 | 0.299 |
| 0.5 | 0.471 | 0.253 | 0.173 | 0.286 |
| 0.8 | 0.318 | 0.256 | 0.214 | 0.261 |
| 1 | 0.240 | 0.240 | 0.240 | 0.240 |

All columns end at the series value, but the one for \(\phi=\pi/2\) first rises above it. Its maximum is 0.259, near \(\varepsilon=0.68\). The probe connects the two limits continuously, but intermediate values need not lie between them.

Q: Why does that happen? It could be an accident of your two barriers.

A: Look at the slope at full absorption. The logarithm of \(T_{\rm eff}\) is
\[
\ln T_{\rm eff}=\ln(1-q^2\rho^2)-\ln D+\ln T_{\rm av}.
\]
At \(q=0\) the first term has zero slope in \(q\), and \(-\ln D\) has slope \(2\rho\cos\phi\). Since \(dq=-d\varepsilon\), together they contribute \(-2\rho\cos\phi\) to the slope in \(\varepsilon\). For the last term,
\[
\frac{d\ln T_{\rm av}}{d\varepsilon}
=-T_{\rm av}\frac{d}{d\varepsilon}\frac{\varepsilon}{2-\varepsilon}
=-\frac{2T_{\rm av}}{(2-\varepsilon)^2},
\]
which becomes \(-2T_{\rm ser}\) at \(\varepsilon=1\). Therefore
\[
\left.\frac{d\ln T_{\rm eff}}{d\varepsilon}\right|_{\varepsilon=1}
=-2(\rho\cos\phi+T_{\rm ser}).
\]
A negative slope means that the series value is approached from above. At \(\phi=\pi/2\) the slope is \(-2T_{\rm ser}\), negative for any pair of barriers in this model. If the coherent value lies below \(T_{\rm ser}\), as it does here, the curve must overshoot.

Two effects compete. The probe removes destructive interference, which raises transmission, and it turns electrons back, which lowers it. On resonance, \(\phi=0\), there is no competition: the prefactor \((1+q\rho)/(1-q\rho)\) cannot increase with \(\varepsilon\), and \(T_{\rm av}\) decreases, so \(T_{\rm eff}\) falls throughout. At \(\phi=\pi\) the final slope for these barriers is \(+0.50\), so the series value is approached from below.

Q: In ohms, does full absorption give the sum of the barrier resistances?

A: It gives the sum of their two-terminal resistances, \(1/(G_0T_k)\):
\[
32.27\ {\rm k\Omega}+21.51\ {\rm k\Omega}=53.78\ {\rm k\Omega}.
\]
The coherent resistance is 13.99 kΩ at \(\phi=0\) and 119.4 kΩ at \(\phi=\pi\). The first is smaller than that of either barrier alone, so no sum of these positive resistances could reproduce it.

A two-terminal resistance includes a contact contribution. Since \(1/T_k=1+R_k/T_k\), the sum in units of \(1/G_0\) is
\[
\frac1{T_1}+\frac1{T_2}
=2+\frac{R_1}{T_1}+\frac{R_2}{T_2}.
\]
One unit belongs to the outer contacts. The other is added by the probe. Even without barriers, \(T_1=T_2=1\), the model gives \(T_{\rm eff}=1-\varepsilon/2\), which falls to \(1/2\) at full absorption.

Q: Then is that extra unit the price of losing phase?

A: No, it is the price of losing direction. Give the right-moving and left-moving probe channels separate reservoirs, with voltages \(V_a\) and \(V_b\), and require zero current in each. Let reservoir \(a\) emit right movers and reservoir \(b\) emit left movers. Such a coupler is not reciprocal: at \(\varepsilon=1\) terminal 1 reaches \(a\) with probability \(T_1\), while \(a\) sends nothing directly to terminal 1. It therefore needs broken time-reversal symmetry, or is to be read as a formal device. A time-reversal-symmetric coupler emits each channel back the way it came. With a shared reservoir it gives the same \(T_{\rm eff}\) as before, but with separate reservoirs it would pass no current at \(\varepsilon=1\). At \(\varepsilon=1\), reservoir \(a\) absorbs right movers, which come from terminal 1 through barrier 1 or from reservoir \(b\) by reflection there. Reservoir \(b\) is fed in the mirrored way. With \(V_2=0\),
\[
V_a=T_1V_1+R_1V_b,\qquad V_b=R_2V_a.
\]
Eliminating \(V_b\) gives \(V_a=T_1V_1/(1-R_1R_2)\). The current leaving at terminal 2 is \(G_0T_2V_a\), so the effective transmission \(T_{\rm dir}\) satisfies
\[
\frac1{T_{\rm dir}}
=\frac{1-R_1R_2}{T_1T_2}
=\frac1{T_1}+\frac1{T_2}-1.
\]
Phase is lost completely, yet the extra unit is absent because right movers are replaced by right movers. The example gives 40.87 kΩ, lower than 53.78 kΩ by \(1/G_0=12.91\) kΩ. It also equals the resistance obtained from the phase-averaged coherent transmission.

Q: May I reach the series limit simply by coupling any probe very strongly?

A: Not with fixed, finite resistances. Strong coupling can produce reflection instead of absorption. Consider one resonant level coupled to three single-channel leads with widths \(\Gamma_1,\Gamma_2,\Gamma_3\), and let \(\Gamma\) be their sum. Let \(a_j\) be the incoming amplitudes, \(b_i\) the outgoing ones, and \(c\) the amplitude on the level. At resonance,
\[
\frac{i\Gamma}{2}c=\sum_j\sqrt{\Gamma_j}\,a_j,\qquad
b_i=a_i-i\sqrt{\Gamma_i}\,c.
\]
Eliminating \(c\) gives
\[
S_{ij}=\delta_{ij}-\frac{2\sqrt{\Gamma_i\Gamma_j}}{\Gamma}.
\]
This matrix is \(1-2nn^{\mathsf T}\), where \(n_i=\sqrt{\Gamma_i/\Gamma}\) is a unit vector, so it is unitary. For \(i\ne j\), \(T_{ij}=4\Gamma_i\Gamma_j/\Gamma^2\), and hence
\[
\begin{aligned}
T_{\rm eff}
&=\frac{4\Gamma_1\Gamma_2}{\Gamma^2}
\left[1+\frac{\Gamma_3}{\Gamma_1+\Gamma_2}\right]\\
&=\frac{4\Gamma_1\Gamma_2}{(\Gamma_1+\Gamma_2)\Gamma}.
\end{aligned}
\]
The last step uses \(\Gamma_1+\Gamma_2+\Gamma_3=\Gamma\). As \(\Gamma_3\to\infty\), this vanishes. For \(\Gamma_1=\Gamma_2=1\), raising \(\Gamma_3\) from 2 to 20 lowers \(T_{\rm eff}\) from 0.50 to 0.091. Meanwhile \(T_{31}+T_{32}\) falls from 1 to 0.33: the strongly coupled probe absorbs less. The direct term is smaller than the probe term by the factor \((\Gamma_1+\Gamma_2)/\Gamma_3\), so the ratio of \(1/T_{\rm eff}\) to \(1/T_{31}+1/T_{32}\) does tend to one. But both terms, \(\Gamma^2/(4\Gamma_i\Gamma_3)\), grow without bound, so they are not fixed resistances of the two halves. The two-barrier model reaches the series limit of its barriers because, at \(\varepsilon=1\), its coupler absorbs every passing wave without reflecting it, and both directions of motion share one reservoir.

Q: And if my bias is not infinitesimal?

A: Then transmission can vary across the energy window, and the current must be integrated over it, with the probe's chemical potential fixed by zero total probe current. In the numerical check \(\phi\) varies linearly with energy, around \(\phi=0.7\) rad at \(\varepsilon=0.3\). A window that changes \(\phi\) by 0.1 rad shifts the effective transmission by about \(4\times10^{-5}\) in absolute terms. A window ten times narrower reduces the shift about a hundredfold. This quadratic scaling is special to the example. All four probabilities share the factor \(1/D\), so \(T_{31}/T_{32}\) does not depend on energy, and the result is the average of \(T_{\rm eff}\) over the window. The window is centred on the reference phase, so the linear term cancels, and a width \(u\) leaves \(u^2T_{\rm eff}''(\phi)/24\), whose size depends on the phase chosen. If \(T_{31}/T_{32}\) varies with energy, a shift linear in the bias can remain. The linear formula is recovered as the bias shrinks, but it should not be used unchanged when the window spans a large part of a resonance.

## Numbers as computed

```
G0 = 2e^2/h = 77.4809 microsiemens
barriers T1 = 0.4, T2 = 0.6; rho = 0.48990
worked point: eps = 0.3, phi = 0.0 rad, V1 = 1.0 mV, V2 = 0
T21 = 0.38912, T12 = 0.38912
T31 = 0.35577, T13 = 0.35577
T32 = 0.59202, T23 = 0.59202
probe voltage V3 = 0.37537 mV
probe-assisted part of T_eff = 0.22222
T_eff = 0.61134
conductance = 47.368 microsiemens
I1 = 47.368 nA, I2 = -47.368 nA
size of I3 below 1e-12 nA: True
T_eff table: eps, phi=0, phi=pi/2, phi=pi, phase average
  0.0  0.92235  0.19355  0.10812  0.31579
  0.1  0.80056  0.20951  0.12053  0.31063
  0.3  0.61134  0.23617  0.14635  0.29912
  0.5  0.47109  0.25337  0.17328  0.28571
  0.8  0.31754  0.25591  0.21431  0.26087
  1.0  0.24000  0.24000  0.24000  0.24000
series value T1*T2/(T1+T2) = 0.24000
phi=pi/2: maximum T_eff = 0.25858 at eps = 0.677
d ln T_eff/d eps at eps=1, phi=0: -1.4598
d ln T_eff/d eps at eps=1, phi=pi/2: -0.4800
d ln T_eff/d eps at eps=1, phi=pi: 0.4998
barrier 1 resistance = 32.266 kilohm
barrier 2 resistance = 21.511 kilohm
resistance at eps=1 = 53.777 kilohm
coherent resistance, phi=0: 13.993 kilohm
coherent resistance, phi=pi: 119.373 kilohm
one unit 1/G0 = 12.906 kilohm
separate directional probes, eps=1: T_eff = 0.31579, resistance = 40.870 kilohm
chiral case: T_eff = 1.000, naive series = 0.500
resonant level, Gamma1=Gamma2=1: Gamma3, T_eff, T31+T32
  0.5  0.80000  0.64000
  2.0  0.50000  1.00000
  20.0  0.09091  0.33058
  2000.0  0.00100  0.00399
finite-bias deviation of T_eff: 4.16e-05 (bias 0.1 rad), 4.18e-07 (bias 0.01 rad)
```
